# Transmission through a Schottky-Nordheim barrier: numerical integration, WKB and Kemble: test program

```python
"""
Transmission through a Schottky-Nordheim barrier joined to a flat metal band.

Result under test: the transmission probability D from direct integration of
psi'' = c (V - energy) psi, compared with simple WKB, exp(-G) (1 above the top),
and with the Kemble form 1/(1 + exp G), where G is continued through the top.

Symbols: V(x) = PHI - F x - B/x outside the metal, -BAND inside it;
energies in eV from the Fermi level, lengths in nm, F in eV/nm (field in V/nm);
C = 2 m / hbar^2 in 1/(eV nm^2); B = e^2/(16 pi eps0) in eV nm;
H = PHI - energy is the zero-field barrier height seen by the electron.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import airy

C = 2 * sc.m_e * sc.e / sc.hbar**2 * 1e-18
B = sc.e / (16 * np.pi * sc.epsilon_0) * 1e9
PHI, BAND, FIELD = 4.5, 10.0, 5.0
TIP_RADIUS, TEMPERATURE = 50.0, 300.0


def integrate_barrier(potential, energies, x_in, x_out, floor=None,
                      steps=6000, c=C):
    """Return D and R. floor = flat level inside; None = WKB waves at x_in."""
    energies = np.atleast_1d(np.asarray(energies, dtype=float))
    x = np.linspace(np.sqrt(x_out), np.sqrt(x_in), steps + 1)**2
    h = np.diff(x)
    offset = np.sqrt(3) / 6
    q1 = c * (potential(x[:-1] + (0.5 - offset) * h)[:, None] - energies)
    q2 = c * (potential(x[:-1] + (0.5 + offset) * h)[:, None] - energies)
    h = h[:, None]
    a = np.sqrt(3) / 12 * h**2 * (q1 - q2)
    q_mean = (q1 + q2) / 2
    mu = np.sqrt(a**2 + h**2 * q_mean + 0j)
    ch, sh = np.cosh(mu).real, (np.sinh(mu) / mu).real
    m11, m12 = ch + sh * a, sh * h
    m21, m22 = sh * h * q_mean, ch - sh * a

    def local_wave(position):
        k = np.sqrt(c * (energies - potential(position)))
        dx = 1e-4
        slope = (potential(position + dx) - potential(position - dx)) / (2 * dx)
        return k, -c * slope / (4 * k**2)      # k and k'/(2k)

    k_out, gamma = local_wave(x_out)
    psi = 1 / np.sqrt(k_out) + 0j
    dpsi = (1j * k_out - gamma) * psi
    for j in range(steps):
        psi, dpsi = (m11[j] * psi + m12[j] * dpsi,
                     m21[j] * psi + m22[j] * dpsi)
    if floor is None:
        k_in, gamma_in = local_wave(x_in)
    else:
        k_in, gamma_in = np.sqrt(c * (energies - floor)), 0.0
    reduced = (dpsi + gamma_in * psi) / (1j * k_in)
    incident, reflected = (psi + reduced) / 2, (psi - reduced) / 2
    return (1 / (k_in * np.abs(incident)**2),
            np.abs(reflected / incident)**2)


def metal_edge(field=FIELD, band=BAND):
    total = PHI + band
    return 2 * B / (total + np.sqrt(total**2 - 4 * field * B))


def sn_potential(x, field=FIELD):
    return PHI - field * x - B / x


def sn_transmission(energies, field=FIELD, band=BAND, x_out=12.0,
                    steps=6000, c=C):
    return integrate_barrier(lambda x: sn_potential(x, field), energies,
                             metal_edge(field, band), x_out, -band, steps, c)


def exponent_g(height, field=FIELD, c=C, nodes=600):
    """G by Gauss-Chebyshev quadrature, on both sides of the top (height > 0)."""
    middle = height / (2 * field)
    d2 = (height**2 - 4 * field * B) / (4 * field**2)
    angle = np.arange(1, nodes + 1) * np.pi / (nodes + 1)
    weight = np.pi / (nodes + 1) * np.sin(angle)**2
    root = np.sqrt(middle + np.sqrt(d2 + 0j) * np.cos(angle))
    return 2 * np.sqrt(c * field) * d2 * np.sum(weight / root).real


def kemble(g):
    return 1 / (1 + np.exp(g))


# Test: triangular barrier, integration against the Airy-function solution.
test_energies = np.array([-3.0, 0.0, 3.0, 5.5])
d_triangle, _ = integrate_barrier(lambda x: PHI - FIELD * x, test_energies,
                                  0.0, 12.0, -BAND)
alpha = (C * FIELD)**(1 / 3)
ai, aip, bi, bip = airy(alpha * (PHI - test_energies) / FIELD)
k_metal = np.sqrt(C * (test_energies + BAND))
amplitude = (bi + 1j * ai - alpha * (bip + 1j * aip) / (1j * k_metal)) / 2
d_airy = alpha / np.pi / (k_metal * np.abs(amplitude)**2)
error_airy = np.max(np.abs(d_triangle / d_airy - 1))
assert error_airy < 2e-5

# Test: full barrier against an adaptive integrator started from an Airy wave.
x_far, x_edge = 25.0, metal_edge()
adaptive_energies = np.array([-3.0, 0.0, 2.5])
d_adaptive = []
for energy in adaptive_energies:
    ai, aip, bi, bip = airy(alpha * ((PHI - B / x_far - energy) / FIELD - x_far))
    start = np.array([bi + 1j * ai, -alpha * (bip + 1j * aip)])
    run = solve_ivp(lambda x, y: [y[1], C * (sn_potential(x) - energy) * y[0]],
                    (x_far, x_edge), start, method="DOP853",
                    rtol=1e-10, atol=1e-12)
    assert run.success
    k = np.sqrt(C * (energy + BAND))
    incident = (run.y[0, -1] + run.y[1, -1] / (1j * k)) / 2
    d_adaptive.append(alpha / np.pi / (k * abs(incident)**2))
d_step, r_step = sn_transmission(adaptive_energies)
error_adaptive = np.max(np.abs(d_step / np.array(d_adaptive) - 1))
assert error_adaptive < 2e-5
flux_error = np.max(np.abs(d_step + r_step - 1))
assert flux_error < 1e-9

# Test: fourth-order convergence of the step formula.
coarse, medium, fine = [sn_transmission(0.0, x_out=4.0, steps=n)[0][0]
                        for n in (400, 800, 1600)]
order = np.log2(abs((coarse - medium) / (medium - fine)))
assert abs(order - 4) < 0.4

# Test: Kemble form on a parabola, by integration with WKB waves at both ends.
curvature, centre = 10.0, 5.5
parabola_energies = np.array([-1.0, -0.3, 0.0, 0.4])
d_parabola, _ = integrate_barrier(
    lambda x: -curvature / 2 * (x - centre)**2, parabola_energies, 0.5, 10.5)
parabola_quantum = np.sqrt(2 * curvature / C)
error_parabola = np.max(np.abs(
    d_parabola / kemble(-2 * np.pi * parabola_energies / parabola_quantum) - 1))
assert error_parabola < 2e-4

# Test: G from its defining integral below the top.
for height in (3.0, 4.5, 8.0):
    gap = np.sqrt(height**2 - 4 * FIELD * B)
    left, right = (height - gap) / (2 * FIELD), (height + gap) / (2 * FIELD)
    direct = quad(lambda x: 2 * np.sqrt(C * max(height - FIELD * x - B / x, 0)),
                  left, right, limit=200)[0]
    assert abs(direct / exponent_g(height) - 1) < 1e-6

# Test: G from a closed contour around both turning points, below and above top.
theta = np.arange(8000) * 2 * np.pi / 8000
for height in (7.0, 3.0, 2.2, 1.0):
    middle = height / (2 * FIELD)
    d = np.sqrt((height**2 - 4 * FIELD * B) / (4 * FIELD**2) + 0j)
    semi_x, semi_y = (d.real + middle) / 2, d.imag + middle / 2
    u = semi_x * np.cos(theta) + 1j * semi_y * np.sin(theta)
    du = -semi_x * np.sin(theta) + 1j * semi_y * np.cos(theta)
    loop = np.mean(u * np.sqrt(1 - d**2 / u**2) / np.sqrt(middle + u) * du)
    contour = (1j * np.sqrt(C * FIELD) * 2 * np.pi * loop).real
    assert abs(contour / exponent_g(height) - 1) < 1e-6

# Test: the limit of G at the top, with curvature from finite differences.
lowering = np.sqrt(4 * FIELD * B)
x_top, top = np.sqrt(B / FIELD), PHI - lowering
dx = 1e-4
second = (sn_potential(x_top + dx) - 2 * sn_potential(x_top)
          + sn_potential(x_top - dx)) / dx**2
top_quantum = np.sqrt(2 * abs(second) / C)
assert abs(exponent_g(lowering + 1e-3) / (2 * np.pi * 1e-3 / top_quantum) - 1) < 2e-3

# Test: semiclassical limit, heavier particle at fixed G = 3.
mass_factors, mass_ratios = (1, 16, 256, 4096), []
for factor in mass_factors:
    height = brentq(lambda q: exponent_g(q, c=C * factor) - 3, lowering, PHI)
    d_heavy = sn_transmission(PHI - height, x_out=3.0, steps=8000,
                              c=C * factor)[0][0]
    mass_ratios.append(d_heavy / kemble(3.0))
assert abs(mass_ratios[-1] - 1) < 0.03

# Worked example.
table = np.array([-4.0, -3.0, -2.0, -1.0, 0.0, 1.0, top, 2.5, 3.0, 3.8])
d_table, _ = sn_transmission(table)
g_table = np.array([exponent_g(PHI - energy) for energy in table])
gap = np.sqrt(PHI**2 - 4 * FIELD * B)
edge_slope = B / x_edge**2 - FIELD
edge_parameter = edge_slope / (4 * np.sqrt(C) * BAND**1.5)

print(f"c = 2m/hbar^2: {C:.4f} 1/(eV nm^2); B: {B:.5f} eV nm")
print(f"work function {PHI} eV, band depth {BAND} eV, field {FIELD} V/nm")
print(f"metal edge x_c: {x_edge:.5f} nm")
print(f"Fermi-level turning points: {(PHI-gap)/(2*FIELD):.4f}, "
      f"{(PHI+gap)/(2*FIELD):.4f} nm")
print(f"barrier top: {top:.4f} eV above Fermi level, at x = {x_top:.4f} nm")
print(f"Schottky lowering: {lowering:.4f} eV; hbar omega at top: {top_quantum:.4f} eV")
print(f"image quantum length 1/(cB): {1/(C*B):.4f} nm")
print(f"WKB parameter |k'|/(2k^2) at metal edge, Fermi level: {edge_parameter:.3f}")
print("energy/eV      G     D numerical   simple WKB    Kemble     num/Kemble")
for energy, g, d in zip(table, g_table, d_table):
    wkb = min(1.0, np.exp(-g))
    print(f"{energy:7.3f} {g:9.4f}  {d:.4e}  {wkb:.4e}  {kemble(g):.4e}  "
          f"{d/kemble(g):.4f}")

print("Fermi level, other fields (V/nm): G, D numerical, num/Kemble")
for field in (3.0, 4.0, 6.0, 7.0):
    d, g = sn_transmission(0.0, field=field)[0][0], exponent_g(PHI, field)
    print(f"  {field:.1f}: {g:.4f}, {d:.4e}, {d/kemble(g):.4f}")
print("Field 5 V/nm, other band depths (eV): num/Kemble at 0 eV and at 3.8 eV")
for band in (5.0, 7.5, 15.0):
    d = sn_transmission([0.0, 3.8], band=band)[0]
    print(f"  {band:.1f}: {d[0]/kemble(g_table[4]):.4f}, {d[1]/kemble(g_table[-1]):.4f}")
print("Mass factor at fixed G = 3: num/Kemble")
for factor, ratio in zip(mass_factors, mass_ratios):
    print(f"  {factor}: {ratio:.4f}")

# Neglected effects, for the same emitter.
decay = (PHI + BAND) / B


def saturated(x):
    return PHI - FIELD * x + B * np.expm1(-decay * x) / x


def spherical(x):
    return (PHI - FIELD * x / (1 + x / TIP_RADIUS)
            - B / (x * (1 + x / (2 * TIP_RADIUS))))


d_saturated = integrate_barrier(saturated, [0.0, 3.8], 0.0, 12.0, -BAND)[0]
d_sphere = integrate_barrier(spherical, 0.0, x_edge, 12.0, -BAND)[0][0]
pair = sn_transmission([-0.01, 0.01])[0]
width = 0.02 / np.log(pair[1] / pair[0])
kt = sc.k * TEMPERATURE / sc.e


def supply(energy):
    return kt * np.logaddexp(0, -energy / kt) * np.exp(energy / width)


thermal = (quad(supply, -40 * width, 0, epsabs=1e-13, limit=200)[0]
           + quad(supply, 0, 40 * kt, epsabs=1e-13, limit=200)[0]) / width**2
p = kt / width
assert abs(thermal / (np.pi * p / np.sin(np.pi * p)) - 1) < 1e-6
print(f"saturating image / abrupt cut, D ratio at 0 eV: {d_saturated[0]/d_table[4]:.4f}")
print(f"saturating image / abrupt cut, D ratio at 3.8 eV: {d_saturated[1]/d_table[-1]:.4f}")
print(f"sphere of {TIP_RADIUS:.0f} nm / plane, D ratio at 0 eV: {d_sphere/d_table[4]:.4f}")
print(f"decay width of D at Fermi level: {width:.4f} eV; kT at "
      f"{TEMPERATURE:.0f} K: {kt:.5f} eV")
print(f"thermal current factor for exponential D at {TEMPERATURE:.0f} K: {thermal:.4f}")
print(f"largest relative error, Airy test: {error_airy:.1e}; "
      f"adaptive test: {error_adaptive:.1e}")
print(f"parabola test error: {error_parabola:.1e}; flux error: {flux_error:.1e}; "
      f"order: {order:.2f}")
print("all assertions hold")
```

Printed output:

```
c = 2m/hbar^2: 26.2468 1/(eV nm^2); B: 0.35999 eV nm
work function 4.5 eV, band depth 10.0 eV, field 5.0 V/nm
metal edge x_c: 0.02504 nm
Fermi-level turning points: 0.0887, 0.8113 nm
barrier top: 1.8168 eV above Fermi level, at x = 0.2683 nm
Schottky lowering: 2.6832 eV; hbar omega at top: 1.6852 eV
image quantum length 1/(cB): 0.1058 nm
WKB parameter |k'|/(2k^2) at metal edge, Fermi level: 0.878
energy/eV      G     D numerical   simple WKB    Kemble     num/Kemble
 -4.000   29.1116  3.6615e-13  2.2751e-13  2.2751e-13  1.6094
 -3.000   23.1736  1.2480e-10  8.6261e-11  8.6261e-11  1.4468
 -2.000   17.5903  2.8884e-08  2.2942e-08  2.2942e-08  1.2590
 -1.000   12.3837  4.4187e-06  4.1861e-06  4.1861e-06  1.0556
  0.000    7.5806  4.3019e-04  5.1025e-04  5.0999e-04  0.8435
  1.000    3.2139  2.4430e-02  4.0200e-02  3.8647e-02  0.6321
  1.817    0.0000  2.9409e-01  1.0000e+00  5.0000e-01  0.5882
  2.500   -2.4224  7.0878e-01  1.0000e+00  9.1852e-01  0.7717
  3.000   -4.0284  8.4859e-01  1.0000e+00  9.8251e-01  0.8637
  3.800   -6.2746  9.2133e-01  1.0000e+00  9.9812e-01  0.9231
Fermi level, other fields (V/nm): G, D numerical, num/Kemble
  3.0: 15.8540, 1.1462e-07, 0.8801
  4.0: 10.6580, 2.0280e-05, 0.8626
  6.0: 5.5553, 3.1693e-03, 0.8228
  7.0: 4.1273, 1.2716e-02, 0.8012
Field 5 V/nm, other band depths (eV): num/Kemble at 0 eV and at 3.8 eV
  5.0: 1.1843, 0.9448
  7.5: 0.9737, 0.9328
  15.0: 0.6905, 0.9072
Mass factor at fixed G = 3: num/Kemble
  1: 0.6224
  16: 0.8826
  256: 0.9662
  4096: 0.9879
saturating image / abrupt cut, D ratio at 0 eV: 0.9312
saturating image / abrupt cut, D ratio at 3.8 eV: 1.0324
sphere of 50 nm / plane, D ratio at 0 eV: 0.8402
decay width of D at Fermi level: 0.2307 eV; kT at 300 K: 0.02585 eV
thermal current factor for exponential D at 300 K: 1.0210
largest relative error, Airy test: 1.0e-06; adaptive test: 8.8e-07
parabola test error: 9.3e-06; flux error: 2.2e-15; order: 4.02
all assertions hold
```
